\section*{Why Trap Filling Lowers Field-Effect Mobility Below Hall Mobility}

\section{Two readings from one channel}

A thin n-type semiconductor lies on an oxide above a gate. Its mobility can be read in two ways. The first raises the gate voltage slightly and records how much the conductance grows. The second applies a magnetic field and obtains the mobile density from the Hall voltage. Suppose that every mobile electron drifts equally easily, whatever its energy and however many others are present. The two readings can still disagree, because the first assumes that the charge added by the gate is mobile, and some of it may fall into traps.

Let the channel hold $n$ mobile and $n_t$ trapped electrons per area. Trapped electrons do not move. I use atomic units in the algebra: the elementary charge, $\hbar$, the electron mass and $4\pi\varepsilon_0$ equal one, and $T$ stands for the thermal energy. The mobility $\mu_0$ is positive, so the sheet conductance is
\begin{equation}
\sigma=n\mu_0 .
\end{equation}
For width $W$, length $L$ and a small drain bias $V_d$, the current is $I=(W/L)\sigma V_d$. The field-effect mobility is defined from its slope with gate voltage $V$ and the oxide capacitance per area $C$:
\begin{equation}
\mu_{\rm FE}=\frac{L}{WCV_d}\frac{dI}{dV}
=\frac1C\frac{d\sigma}{dV}=\frac{\mu_0}{C}\frac{dn}{dV}.
\label{fe}
\end{equation}
The last step uses the constancy of $\mu_0$. This reading equals $\mu_0$ if $dn=C\,dV$, that is, if all the charge expected from the oxide capacitance appears as mobile electrons.

\section{What the Hall measurement counts}

Let the mobile electrons have an isotropic parabolic band of mass $m$ and a collision time $\tau$ that is the same at all energies. Their mean velocity then obeys a single force balance. With the magnetic field $B$ along $z$ and electron charge $-1$,
\begin{align}
\frac{m v_x}{\tau}&=-E_x-v_yB,\\
\frac{m v_y}{\tau}&=-E_y+v_xB .
\end{align}
No current flows sideways in a Hall bar, so $v_y=0$. The first line gives $v_x=-\mu_0E_x$ with $\mu_0=\tau/m$, and the second gives $E_y=v_xB$. Since $j_x=-nv_x$,
\begin{equation}
R_H=\frac{E_y}{j_xB}=-\frac1n,\qquad
\mu_H=|R_H|\sigma=\frac1n\,n\mu_0=\mu_0 .
\end{equation}
Trapped electrons have no velocity and carry no current, so $n_t$ does not enter. This requires capture to be rare on the scale of $\tau$; otherwise capture would itself act as a collision. A collision time that varied with energy would bring in a further factor, whose size is given below.

\section{How the gate charge is shared}

Measure $V$ from the gate voltage at which the channel would be neutral with its Fermi level at the band edge. This reference absorbs work functions and fixed charge. The traps are neutral when empty and negative when filled, so the electron charge to be balanced by the gate is $Q=n+n_t$. Take both populations to lie in one plane and the mobile electrons to interact only through their average charge. The free energy per area, including the work done by the gate supply, is
\begin{equation}
\Omega=F_{\rm band}(n)+F_{\rm trap}(n_t)+\frac{Q^2}{2C}-VQ .
\end{equation}
The derivatives $dF_{\rm band}/dn$ and $dF_{\rm trap}/dn_t$ are the chemical potentials of the two populations, measured from the band edge. Setting $\partial\Omega/\partial n=0$ and $\partial\Omega/\partial n_t=0$ makes both equal to $V-Q/C$. They therefore share one Fermi level $\zeta$, and
\begin{equation}
V=\zeta+\frac{n+n_t}{C},\qquad C=\frac{\kappa}{4\pi d},
\label{balance}
\end{equation}
for an oxide of permittivity $\kappa$ and thickness $d$.

A gate step moves $\zeta$, and each population responds according to its own capacitance,
\begin{equation}
C_q=\frac{dn}{d\zeta},\qquad C_t=\frac{dn_t}{d\zeta}.
\end{equation}
Differentiating (\ref{balance}) gives $dV/d\zeta=1+(C_q+C_t)/C$. Therefore
\begin{equation}
\frac{dn}{dV}=\frac{dn/d\zeta}{dV/d\zeta}
=\frac{C\,C_q}{C+C_q+C_t}.
\end{equation}
Inserting this in (\ref{fe}) and dividing by $\mu_H=\mu_0$,
\begin{equation}
\frac{\mu_{\rm FE}}{\mu_H}=\frac{C_q}{C_q+C_t+C}
=\frac{1}{1+\dfrac{dn_t}{dn}+\dfrac{C}{C_q}} ,
\label{main}
\end{equation}
where $dn_t/dn=C_t/C_q$ is taken along the sweep. This holds when the sweep is slow enough for the traps to stay in equilibrium.

The two terms in the denominator have different origins. The term $dn_t/dn$ is the number of electrons trapped for each mobile electron added. The term $C/C_q$ would be there without traps: part of the gate step is spent on raising the Fermi level in the band, so the added charge is less than $C\,dV$. Without traps the shortfall is slight as long as $C_q\gg C$.

\section{A band with a tail of traps}

For $g$ spin and valley states, the number of states per area below energy $E$ is $g\pi k^2/(2\pi)^2$ with $k^2=2mE$. This equals $gmE/(2\pi)$, so the density of states is the constant $D_0=gm/(2\pi)$. Then
\begin{align}
n&=D_0\int_0^\infty\frac{dE}{1+e^{(E-\zeta)/T}}
=D_0\Big[-T\ln\big(1+e^{(\zeta-E)/T}\big)\Big]_0^\infty\nonumber\\
&=D_0T\ln\big(1+e^{\zeta/T}\big),\qquad
C_q=\frac{D_0}{1+e^{-\zeta/T}} .
\end{align}
Let the traps form an exponential tail below the band edge, $D_t(E)=(N_t/w)e^{E/w}$ for $E<0$. With the Fermi function $f$, for which $\partial f/\partial\zeta=f(1-f)/T$,
\begin{equation}
n_t=\int_{-\infty}^0D_tf\,dE,\qquad
C_t=\int_{-\infty}^0D_t\frac{f(1-f)}{T}\,dE .
\end{equation}
The second integrand is positive, so in equilibrium $\mu_{\rm FE}<\mu_H$ at every gate voltage of this model.

Near turn-on, $\zeta$ lies many $T$ below the edge and $C_q\simeq D_0e^{\zeta/T}$. Substituting $E=\zeta+Tx$ gives
\begin{equation}
C_t=\frac{N_t}{w}e^{\zeta/w}\int_{-\infty}^{-\zeta/T}
\frac{e^{xT/w}\,e^x}{(1+e^x)^2}\,dx .
\end{equation}
For $w>T$ the integral tends to a constant as its upper limit grows. Hence $C_t$ falls only as $e^{\zeta/w}$, more slowly than $C_q$, and $C_t/C_q$ grows without bound as $\zeta$ is lowered. The field-effect reading tends to zero although each mobile electron still has mobility $\mu_0$. The term $C/C_q$ also grows without bound, so the reading would vanish in this limit even without traps; the traps cause the larger part of the loss only while $C_t>C$.

In the opposite limit, $\zeta\gg T$, the traps are full. Then $f(1-f)$ is exponentially small throughout the tail, $C_t\to0$, $C_q\to D_0$, and the ratio approaches $1/(1+C/D_0)$. Full traps may hold much charge, but they no longer take a share of what is added. If it holds no donors or fixed positive charge, the device in the next section cannot reach this limit: even $\zeta=3T$ would need an oxide field of about 18 MV/cm, above a rough breakdown field of 10 MV/cm.

\section{Numbers for a monolayer channel}

Take rough values in the regime of monolayer MoS$_2$ on 30 nm of SiO$_2$ at 300 K: $m=0.5$, $g=4$, $\kappa=3.9$, $\mu_0=100$ cm$^2$/Vs, $N_t=5\times10^{12}$ cm$^{-2}$ and $w=0.10$ eV. Capacitances are divided by the elementary charge, which gives $C=0.7184$ in units of $10^{12}$ cm$^{-2}$/V. In the table, densities are in $10^{12}$ cm$^{-2}$, $C_q$ and $C_t$ in $10^{12}$ cm$^{-2}$/V, and $\mu_{\rm FE}$ in cm$^2$/Vs.

\begin{center}
\begin{tabular}{rrrrrrr}
$V$ (V) & $\zeta$ (eV) & $n$ & $n_t$ & $C_q$ & $C_t$ & $\mu_{\rm FE}$\\
3 & $-0.1007$ & 0.218 & 2.010 & 8.34 & 19.10 & 29.6\\
5 & $-0.0648$ & 0.848 & 2.791 & 31.55 & 24.13 & 55.9\\
7 & $-0.0446$ & 1.769 & 3.292 & 63.12 & 25.37 & 70.8\\
9 & $-0.0309$ & 2.851 & 3.637 & 96.94 & 24.76 & 79.2
\end{tabular}
\end{center}

The last column comes from the numerical slope of $n(V)$, not from (\ref{main}). The Hall mobility, found by integrating electron velocities along classical cyclotron orbits at $\mu_0B=0.2$ (a field of 20 T for this mobility), is 100 cm$^2$/Vs in all four rows. At 7 V the formula gives
\begin{equation}
\frac{\mu_{\rm FE}}{\mu_H}
=\frac{1}{1+25.37/63.12+0.7184/63.12}
=\frac{1}{1+0.402+0.011}=0.708 ,
\end{equation}
in agreement with the slope. Nearly all the loss comes from the trap term.

The rise of $\mu_{\rm FE}$ with gate voltage could be mistaken for a mobility that improves with density. Here it comes from $C_q$, which grows almost twelvefold between 3 and 9 V while $C_t$ varies by only about a third.

The total trapped charge is a poor guide to the loss. At 7 V there are $3.292/1.769=1.86$ trapped electrons per mobile one, but only 0.40 are added per added mobile one, and it is the added ones that matter.

The sharing can be followed directly from 7 to 9 V. The oxide capacitance leads one to expect $0.7184\times2=1.437$ new electrons, in units of $10^{12}$ cm$^{-2}$. The mobile density rises by 1.082 and the trapped density by 0.345. The remaining 0.010 is $C$ times the 0.0137 V spent on raising $\zeta$. The mean ratio over this interval is $1.082/1.437=0.75$, between its values at the two ends. A Hall measurement made during the sweep would show the same deficit: its density $n_H=1/|R_H|$ equals $n$, so $(1/C)\,dn_H/dV=\mu_{\rm FE}/\mu_H$ when $\mu_0$ is constant.

\section{Filling, not mere presence, is the cause}

Freeze the trapped density at its 7 V value and repeat the small gate step. Then $C_t$ drops out of (\ref{main}), and the ratio becomes $63.12/(63.12+0.7184)=0.989$. The trapped charge is still there, but it merely shifts the curve of $n$ against $V$. With no traps at all the ratio at 7 V is 0.995. It is a little higher because, at the same gate voltage, the charge that was trapped is now mobile, which raises $\zeta$ and $C_q$.

Traps that respond slowly show the role of filling more sharply. The mobile electrons still minimise $\Omega$ at the current value of $n_t$, so (\ref{balance}) survives as $n=C(V-\zeta)-n_t$. Differentiating along the sweep and using (\ref{fe}),
\begin{equation}
\frac{\mu_{\rm FE}}{\mu_0}=1-\frac{d\zeta}{dV}-\frac1C\frac{dn_t}{dV}.
\label{history}
\end{equation}
If traps are still filling after the gate has turned back, $n_t$ rises while $V$ falls. The last term then adds to the reading, which exceeds $\mu_0$ if this term outweighs $d\zeta/dV$.

As an example, let $n_t$ relax towards its equilibrium value at the current $\zeta$ with a single time constant. Start in equilibrium at 5 V, sweep to 9 V and back, and read the slope at 8.5 V. The equilibrium ratio there is 0.775.
\begin{itemize}
\item With a time constant of 0.01 of one sweep leg, the readings are 0.774 going up and 0.775 coming down.
\item With a time constant equal to one leg, they are 0.81 and 1.12.
\item With a time constant of 100 legs, they are 0.990 and 0.997, close to the frozen case.
\end{itemize}
The statement that trap filling lowers the field-effect mobility thus applies when $n_t$ rises with $V$. Comparing the two sweep directions can reveal lagging traps, but agreement between them does not exclude fast ones.

\section{How far the model can be trusted}

The chosen $\mu_0$ is high for monolayer MoS$_2$ at room temperature, where tens of cm$^2$/Vs are more usual. It cancels from (\ref{main}), but not from the conditions under which (\ref{main}) applies. The energy blur discussed below grows as $1/\mu_0$ and at 30 cm$^2$/Vs has a half-width of 0.039 eV, about $1.5T$. Even at 100 cm$^2$/Vs the sheet resistance at 7 V, 35 k$\Omega$, exceeds $h/e^2=25.8$ k$\Omega$, where a classical picture of band transport is marginal. The trap density at the band edge, $N_t/w=5\times10^{13}$ cm$^{-2}$/eV, describes a defective interface. Halving it while $\zeta$ is held at its 7 V value halves $C_t$ and raises the ratio to $1/(1+0.201+0.011)=0.825$; by (\ref{balance}), that $\zeta$ is then reached at about 4.7 V. Real devices also have contact resistance, which a two-terminal measurement includes. If it does not depend on the gate, differentiating $1/(R+R_c)$ instead of $1/R$ multiplies the reading by $[R/(R+R_c)]^2$. For a 10 $\mu$m channel with $R=352.8$ and an assumed $R_c=10$, both in k$\Omega\,\mu$m, the factor is 0.946, and 70.8 becomes 66.9 cm$^2$/Vs.

Other changes, made one at a time at 7 V, move the ratio from 0.708 as follows. A drain bias of 0.1 V gives 0.705. A temperature of 350 K, with band and traps unchanged, gives 0.716. Letting a trapped electron have either spin gives 0.673. Moving all the charge, trapped and mobile, 0.33 nm from the oxide surface into the channel lowers the reading by about 0.7\% of its value at a given Fermi level, and by about 1.1\% at a fixed gate voltage of 7 V, where the Fermi level falls as well. The loss is much larger if only the mobile electrons lie inside and the traps stay at the oxide surface. The potential drop between the two planes then lowers the trap levels relative to the band edge as $n$ grows, and for a channel permittivity of 6 the ratio at 7 V falls to about 0.58. At 9 V, six upper-valley states of mass 0.8, assumed to lie 0.2 eV higher, hold about 0.1\% as many electrons as the lower ones; the share rises to about 2\% if they lie only 0.13 eV higher. With no fixed charge, the oxide field there is 3.0 MV/cm, below a rough breakdown field of 10 MV/cm, and the estimated probability of tunnelling from the band edge through the triangular barrier that this field makes, about $10^{-36}$ for an assumed height of 3.2 eV and oxide mass of 0.4, is negligible; leakage through oxide defects is not included.

Besides the position of the traps, four assumptions matter. The first is a uniform channel. Filled traps are charged, and if they sit at random within about 1 nm of the channel, a rough linear-screening estimate gives band-edge fluctuations of 0.03 to 0.1 eV at 7 V, larger than $T$. Such traps can also scatter the mobile electrons, so that $\mu_0$ changes as they fill. The numbers here therefore illustrate how charge is shared; they do not predict the mobility of a real device with this many traps.

The second is a collision time independent of energy. If the collision time were proportional to energy, the Hall mobility at 7 V would exceed the drift mobility by a factor of 1.47; the drift mobility would then depend on density too, so that case lies outside the premise. The third is a sharp division between band and traps. The collision time here is 28 fs, which blurs energies by an amount comparable with $T$. Averaging over two band edges shifted by $\pm0.012$ eV changes the ratio only to about 0.71, but the result depends on the shape of the blur. A Lorentzian of the same half-width has a long tail below the edge and gives 0.66 to 0.52 as the point where the broadened density of states is cut off moves from 0.2 to 1 eV below the edge; truncating and renormalising the Lorentzian itself gives 0.69 to 0.59 instead. Neither estimate describes electrons hopping between tail states. If trapped electrons can hop, the division into mobile and immobile charge fails, and with it the simple reading of both mobilities.

The fourth is that the mobile electrons interact only through their average charge. In a monolayer at these densities this is a poor approximation. At 7 V a first-order estimate of exchange alone changes $d\zeta/dn$ by $-0.011$ to $-0.018$ V per $10^{12}$ cm$^{-2}$, depending on how the layer screens, for oxide below and vacuum above ($-0.008$ to $-0.012$ if oxide lies on both sides), while the band term $1/C_q$ is only 0.016 in the same units. The values of $C_q$ in the table, and the ratios that follow from them, therefore belong to the model and not to real MoS$_2$. Further values for the model are in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
temperature 300 K, kT 0.02585 eV
mass 0.5 m_e, spin-valley states 4
oxide 30 nm, permittivity 3.9
traps 5.0e12 cm^-2, tail energy 0.10 eV
drift mobility mu0 100 cm2/Vs
C/e 0.7184e12 cm^-2/V
D0 417.7e12 cm^-2/eV, box count 417.8e12
table units: V, eV, 1e12 cm^-2 (n, nt),
  1e12 cm^-2/V (Cq, Ct), cm2/Vs (mobilities)
  V   zeta      n      nt     Cq     Ct    muFE  muHall
 3.0 -0.1007  0.218  2.010   8.34  19.10  29.62 100.00
 5.0 -0.0648  0.848  2.791  31.55  24.13  55.94 100.00
 7.0 -0.0446  1.769  3.292  63.12  25.37  70.76 100.00
 9.0 -0.0309  2.851  3.637  96.94  24.76  79.19 100.00
at 7 V: dnt/dn 0.4019
  C/Cq 0.0114, muFE/muHall 0.7076
  ratio with these traps frozen 0.9887
  ratio with no traps 0.9954
sweep 5-9-5 V, read at 8.5 V
  quasi-static muFE/mu0 0.7746
  trap time/leg time 0.01: up 0.7738, down 0.7754
  trap time/leg time 1: up 0.8082, down 1.1239
  trap time/leg time 100: up 0.9903, down 0.9968
neglected effects, muFE/mu0 at 7 V unless stated
  drain bias 0.1 V: 0.7048
  temperature 350 K: 0.7158
  trap spin degeneracy 2: 0.6733
  collision time 28.4 fs
  edge smearing 0.0116 eV: 0.7095
  sheet resistance 35.28 kOhm per square
  length 10 um, contacts 10 kOhm um
  two-terminal reading factor 0.9456
  upper valleys at 0.2 eV, 9 V gate:
    population relative to lower valleys 1.20e-03
  centroid 0.33 nm: reading loss 0.71 %
  Hall factor if collision time ~ energy 1.469
  oxide field at 9 V 3.01 MV/cm
  barrier 3.2 eV, oxide mass 0.4 m_e
  log10 tunnelling probability -35.7
\end{verbatim}
